**Ambipolar Nernst coefficient from a two-band Boltzmann solution**

For isotropic parabolic bands with equal electron and hole densities and constant relaxation times, the program tests N = B μ_r (S_h − S_e) and S = (μ_e S_e + μ_h S_h)/(μ_e + μ_h). Here N is the Nernst signal, B the magnetic field, S the Seebeck coefficient, μ_e and μ_h the mobilities, μ_r = μ_e μ_h/(μ_e + μ_h), and S_e < 0 < S_h the partial Seebeck coefficients. The reference side solves the Boltzmann equation on a grid of angles and energies, with holes treated as a valence band of electrons. The program asserts both laws at 4 K and 100 K for three fields, the zero Nernst signal of each band alone, and the common drift of electrons and holes. It also asserts the low-temperature formula with an error that falls as T², the Seebeck cancellation condition, the weak-field formula for energy-dependent scattering at r = −1/2, and the loss of linearity when the densities differ. For rough bismuth parameters and chosen mobilities at 4 K, the output shows a Nernst coefficient of about 2.8 mV/(K T) beside a Seebeck coefficient of only 0.7 μV/K. With relaxation times proportional to the inverse square root of kinetic energy, the weak-field Nernst coefficient (μ_e B and μ_h B ≪ 1) is only about 1.0 mV/(K T). This reduction does not carry over to 0.01 T, where μ_e B = 5 and N/B is about 2.6 mV/(K T).

## Program and output

```python
"""Ambipolar Nernst coefficient of a compensated two-band semimetal.

Result under test (isotropic parabolic bands, constant relaxation times,
equal densities, any classical B):
    N = E_y/(-dT/dx) = B * mu_r * (S_h - S_e),  mu_r = mu_e*mu_h/(mu_e+mu_h)
    S = E_x/(dT/dx)  = (mu_e*S_e + mu_h*S_h)/(mu_e + mu_h)
mu_e, mu_h: positive mobilities; S_e < 0 < S_h: partial Seebeck coefficients.
The reference side solves the Boltzmann equation on a grid of angles and
energies. Holes enter only as electrons of a valence band that curves down.
All quantities are in SI units inside the program.
"""
from collections import namedtuple
import numpy as np
from scipy.constants import e, hbar, k as kB, m_e as m0, pi
from scipy.optimize import brentq
from scipy.special import expit

Band = namedtuple("Band", "curvature valleys mass mobility fermi_energy")
GAUSS_X, GAUSS_W = np.polynomial.legendre.leggauss(1000)

# Spectral derivative with respect to the azimuth of the wave vector
N_ANGLE = 8
azimuth = 2 * pi * np.arange(N_ANGLE) / N_ANGLE
directions = np.column_stack([np.cos(azimuth), np.sin(azimuth)])
d_azimuth = np.zeros((N_ANGLE, N_ANGLE))
for i in range(N_ANGLE):
    for j in range(N_ANGLE):
        if i != j:
            d_azimuth[i, j] = 0.5 * (-1) ** (i - j) / np.tan((i - j) * pi / N_ANGLE)


def root_energy_grid(eta):
    """Nodes u and weights for integrals over u = sqrt(energy/kT)."""
    top = np.sqrt(max(eta, 0.0) + 45.0)
    return 0.5 * top * (GAUSS_X + 1), 0.5 * top * GAUSS_W


def fermi_integral(order, eta):
    u, w = root_energy_grid(eta)
    return np.sum(w * 2 * u ** (2 * order + 1) * expit(eta - u**2))


def reduced_level(band, chem, overlap, T):
    """Chemical potential measured into the band, in units of kT."""
    return (chem if band.curvature > 0 else overlap - chem) / (kB * T)


def density(band, chem, overlap, T):
    prefactor = band.valleys / (2 * pi**2) * (2 * band.mass * kB * T / hbar**2) ** 1.5
    return prefactor * fermi_integral(0.5, reduced_level(band, chem, overlap, T))


def chemical_potential(el, ho, overlap, T, imbalance=0.0):
    """Level at which (electron density)/(hole density) = 1 + imbalance."""
    def mismatch(y):
        n_el = density(el, y * overlap, overlap, T)
        n_ho = density(ho, y * overlap, overlap, T)
        return np.log(n_el / n_ho) - np.log(1 + imbalance)
    return overlap * brentq(mismatch, 0.01, 0.99, xtol=1e-15)


def boltzmann_tensors(band, chem, overlap, T, B, r=0.0):
    """sigma and alpha of one band in J = sigma E - alpha grad T."""
    s = band.curvature
    u, w = root_energy_grid(reduced_level(band, chem, overlap, T))
    kinetic = u**2 * kB * T
    energy = kinetic if s > 0 else overlap - kinetic
    x = (energy - chem) / (kB * T)
    thermal_window = expit(x) * expit(-x) / (kB * T)
    states = (band.valleys / (2 * pi**2) * (2 * band.mass / hbar**2) ** 1.5
              * np.sqrt(kinetic))
    tau = band.mobility * band.mass / e * (kinetic / band.fermi_energy) ** r
    operator = (np.eye(N_ANGLE)[None] / tau[:, None, None]
                + s * e * B / band.mass * d_azimuth[None])
    drive = np.broadcast_to(directions, (len(u), N_ANGLE, 2)).copy()
    response = np.linalg.solve(operator, drive)
    # 2/3 is the mean square sine of the polar angle over the sphere
    correlation = np.einsum("ai,naj->nij", directions, response) / N_ANGLE * 2 / 3
    correlation *= (2 * kinetic / band.mass)[:, None, None]
    weight = w * 2 * u * kB * T * states * thermal_window
    sigma = e**2 * np.einsum("n,nij->ij", weight, correlation)
    alpha = -e / T * np.einsum("n,nij->ij", weight * (energy - chem), correlation)
    return sigma, alpha


def open_circuit(bands, chem, overlap, T, B, r=0.0):
    """Seebeck coefficient S and Nernst signal N at zero current."""
    parts = [boltzmann_tensors(b, chem, overlap, T, B, r) for b in bands]
    Q = np.linalg.solve(sum(p[0] for p in parts), sum(p[1] for p in parts))
    return Q[0, 0], -Q[1, 0]


def partial_seebeck(band, chem, overlap, T):
    """Constant relaxation time, any temperature."""
    eta = reduced_level(band, chem, overlap, T)
    ratio = 5 * fermi_integral(1.5, eta) / (3 * fermi_integral(0.5, eta))
    return -band.curvature * kB / e * (ratio - eta)


def cold_seebeck(band, T, r=0.0):
    return (-band.curvature * pi**2 * kB**2 * T * (1.5 + r)
            / (3 * e * band.fermi_energy))


# Rough bismuth sizes; the mobilities are chosen round values
n0, T0, B0 = 3e23, 4.0, 0.01
fermi_e, fermi_h = 0.030 * e, 0.010 * e
mu_e, mu_h = 500.0, 200.0
overlap = fermi_e + fermi_h


def mass_from_density(valleys, fermi_energy):
    return hbar**2 * (3 * pi**2 * n0 / valleys) ** (2 / 3) / (2 * fermi_energy)


el = Band(+1, 3, mass_from_density(3, fermi_e), mu_e, fermi_e)
ho = Band(-1, 1, mass_from_density(1, fermi_h), mu_h, fermi_h)
mu_r = mu_e * mu_h / (mu_e + mu_h)

# Exact law, degenerate and warm, from weak to strong classical field
for T in (T0, 100.0):
    chem = chemical_potential(el, ho, overlap, T)
    Se, Sh = (partial_seebeck(b, chem, overlap, T) for b in (el, ho))
    for B in (1e-4, 0.01, 0.1):
        S_num, N_num = open_circuit((el, ho), chem, overlap, T, B)
        assert np.isclose(N_num, B * mu_r * (Sh - Se), rtol=1e-7, atol=0)
        S_law = (mu_e * Se + mu_h * Sh) / (mu_e + mu_h)
        assert abs(S_num - S_law) < 1e-7 * Sh

# Signs of the band responses, and zero Nernst signal of each band alone
chem0 = chemical_potential(el, ho, overlap, T0)
sig_e, alp_e = boltzmann_tensors(el, chem0, overlap, T0, B0)
sig_h, alp_h = boltzmann_tensors(ho, chem0, overlap, T0, B0)
assert alp_e[0, 0] < 0 < alp_h[0, 0]
assert alp_e[0, 1] > 0 and alp_h[0, 1] > 0
assert sig_e[0, 1] < 0 < sig_h[0, 1]
for band in (el, ho):
    S_one, N_one = open_circuit((band,), chem0, overlap, T0, B0)
    assert abs(N_one) < 1e-9 * abs(S_one)

# Common drift of electrons and holes, no transverse current of either
S_B0, N_B0 = open_circuit((el, ho), chem0, overlap, T0, B0)
gradient = np.array([-100.0, 0.0])
field = np.array([S_B0 * gradient[0], -N_B0 * gradient[0]])
n_now = density(ho, chem0, overlap, T0)
v_h = (sig_h @ field - alp_h @ gradient) / (e * n_now)
v_e = -(sig_e @ field - alp_e @ gradient) / (e * n_now)
assert v_h[0] > 0 and np.isclose(v_h[0], v_e[0], rtol=1e-7)
assert abs(v_h[1]) < 1e-7 * v_h[0] and abs(v_e[1]) < 1e-7 * v_h[0]
assert np.isclose(field[1], v_h[0] * B0, rtol=1e-7, atol=0)

# Low-temperature formula: its relative error must fall as T squared
errors = []
for T in (T0, T0 / 2):
    chem = chemical_potential(el, ho, overlap, T)
    N_num = open_circuit((el, ho), chem, overlap, T, B0)[1]
    nu_formula = (pi**2 * kB**2 * T / (2 * e)) * (1 / fermi_e + 1 / fermi_h) * mu_r
    errors.append(nu_formula * B0 / N_num - 1)
assert abs(errors[0]) < 0.01 and 3.6 < errors[0] / errors[1] < 4.4

# Seebeck cancellation at unequal masses when tau * valleys^(2/3) agree
tau_e = mu_e * el.mass / e
tau_h_balanced = tau_e * (el.valleys / ho.valleys) ** (2 / 3)
ho_balanced = ho._replace(mobility=e * tau_h_balanced / ho.mass)
S_bal, N_bal = open_circuit((el, ho_balanced), chem0, overlap, T0, B0)
assert abs(S_bal) < 0.01 * cold_seebeck(ho, T0) and N_bal > 0

# Energy-dependent scattering in weak field
r, B_weak = -0.5, 1e-6
nu_single = {}
for name, band in (("e", el), ("h", ho)):
    nu_single[name] = (pi**2 * kB**2 * T0 * r * band.mobility
                       / (3 * e * band.fermi_energy))
    N_one = open_circuit((band,), chem0, overlap, T0, B_weak, r)[1]
    assert np.isclose(N_one / B_weak, nu_single[name], rtol=0.02, atol=0)
nu_r_formula = ((mu_e * nu_single["e"] + mu_h * nu_single["h"]) / (mu_e + mu_h)
                + mu_r * (cold_seebeck(ho, T0, r) - cold_seebeck(el, T0, r)))
nu_r_num = open_circuit((el, ho), chem0, overlap, T0, B_weak, r)[1] / B_weak
assert np.isclose(nu_r_num, nu_r_formula, rtol=0.02, atol=0)

# Unequal densities spoil the linear field dependence
imbalance, B_strong = 0.10, 0.05
chem_doped = chemical_potential(el, ho, overlap, T0, imbalance)
nu_doped_weak = open_circuit((el, ho), chem_doped, overlap, T0, B_weak)[1] / B_weak
nu_doped_strong = open_circuit((el, ho), chem_doped, overlap, T0, B_strong)[1] / B_strong
doped_ratio = nu_doped_strong / nu_doped_weak
assert doped_ratio < 0.9

Se, Sh = cold_seebeck(el, T0), cold_seebeck(ho, T0)
nu = mu_r * (Sh - Se)
print(f"carrier density of each sign: {n0:.1e} m^-3")
print(f"electron valleys, hole valleys: {el.valleys}, {ho.valleys}")
print(f"electron Fermi energy: {fermi_e/e*1e3:.1f} meV")
print(f"hole Fermi energy: {fermi_h/e*1e3:.1f} meV")
print(f"electron mass from density: {el.mass/m0:.4f} m0")
print(f"hole mass from density: {ho.mass/m0:.4f} m0")
print(f"electron mobility: {mu_e:.0f} m^2/(V s)")
print(f"hole mobility: {mu_h:.0f} m^2/(V s)")
print(f"reduced mobility mu_r: {mu_r:.2f} m^2/(V s)")
print(f"temperature: {T0:.1f} K")
print(f"thermal energy kT: {kB*T0/e*1e3:.4f} meV")
print("-- low-temperature formulas, constant relaxation time --")
print(f"partial Seebeck S_e: {Se*1e6:.3f} uV/K")
print(f"partial Seebeck S_h: {Sh*1e6:.3f} uV/K")
print(f"electron term in S: {mu_e*Se/(mu_e+mu_h)*1e6:.3f} uV/K")
print(f"hole term in S: {mu_h*Sh/(mu_e+mu_h)*1e6:.3f} uV/K")
print(f"total S: {(mu_e*Se+mu_h*Sh)/(mu_e+mu_h)*1e6:.3f} uV/K")
print(f"electron term in nu: {-mu_r*Se*1e3:.3f} mV/(K T)")
print(f"hole term in nu: {mu_r*Sh*1e3:.3f} mV/(K T)")
print(f"total nu: {nu*1e3:.3f} mV/(K T)")
print(f"nu divided by temperature: {nu/T0*1e3:.3f} mV/(K^2 T)")
print("-- Boltzmann solution at finite temperature --")
print(f"magnetic field: {B0:.3f} T")
print(f"mu_e B: {mu_e*B0:.2f}, mu_h B: {mu_h*B0:.2f} (no unit)")
print(f"electron cyclotron energy / kT: {hbar*e*B0/el.mass/(kB*T0):.3f} (no unit)")
print(f"Seebeck coefficient S: {S_B0*1e6:.3f} uV/K")
print(f"Nernst signal N: {N_B0*1e6:.3f} uV/K")
print(f"N/B: {N_B0/B0*1e3:.3f} mV/(K T)")
print(f"relative error of formula for nu at {T0:.0f} K: {errors[0]*100:.3f} %")
print(f"relative error of formula for nu at {T0/2:.0f} K: {errors[1]*100:.3f} %")
print(f"alpha_xx electrons: {alp_e[0,0]:.4f} A/(K m)")
print(f"alpha_xx holes: {alp_h[0,0]:.4f} A/(K m)")
print(f"alpha_xy electrons: {alp_e[0,1]:.4f} A/(K m)")
print(f"alpha_xy holes: {alp_h[0,1]:.4f} A/(K m)")
print(f"temperature gradient for drift: {gradient[0]:.0f} K/m")
print(f"pair drift velocity: {v_h[0]:.4f} m/s")
print(f"transverse field E_y: {field[1]*1e3:.4f} mV/m")
print("-- sensitivity --")
print(f"balanced hole mobility: {ho_balanced.mobility:.1f} m^2/(V s)")
print(f"S with balanced mobility: {S_bal*1e6:.4f} uV/K")
print(f"N/B with balanced mobility: {N_bal/B0*1e3:.3f} mV/(K T)")
print(f"scattering exponent r: {r:.1f} (no unit)")
print(f"weak-field nu_e alone at this r: {nu_single['e']*1e3:.3f} mV/(K T)")
print(f"weak-field nu_h alone at this r: {nu_single['h']*1e3:.3f} mV/(K T)")
print(f"total weak-field nu at this r, formula: {nu_r_formula*1e3:.3f} mV/(K T)")
print(f"total weak-field nu at this r, Boltzmann: {nu_r_num*1e3:.3f} mV/(K T)")
print(f"electron excess in doped case: {imbalance*100:.0f} %")
print(f"doped N/B at {B_strong:.2f} T over weak-field value: {doped_ratio:.3f} (no unit)")
print("done: every assertion held")
```

Running it gives:

```
carrier density of each sign: 3.0e+23 m^-3
electron valleys, hole valleys: 3, 1
electron Fermi energy: 30.0 meV
hole Fermi energy: 10.0 meV
electron mass from density: 0.0262 m0
hole mass from density: 0.1634 m0
electron mobility: 500 m^2/(V s)
hole mobility: 200 m^2/(V s)
reduced mobility mu_r: 142.86 m^2/(V s)
temperature: 4.0 K
thermal energy kT: 0.3447 meV
-- low-temperature formulas, constant relaxation time --
partial Seebeck S_e: -4.886 uV/K
partial Seebeck S_h: 14.658 uV/K
electron term in S: -3.490 uV/K
hole term in S: 4.188 uV/K
total S: 0.698 uV/K
electron term in nu: 0.698 mV/(K T)
hole term in nu: 2.094 mV/(K T)
total nu: 2.792 mV/(K T)
nu divided by temperature: 0.698 mV/(K^2 T)
-- Boltzmann solution at finite temperature --
magnetic field: 0.010 T
mu_e B: 5.00, mu_h B: 2.00 (no unit)
electron cyclotron energy / kT: 0.128 (no unit)
Seebeck coefficient S: 0.693 uV/K
Nernst signal N: 27.885 uV/K
N/B: 2.789 mV/(K T)
relative error of formula for nu at 4 K: 0.124 %
relative error of formula for nu at 2 K: 0.031 %
alpha_xx electrons: -4.5164 A/(K m)
alpha_xx holes: 28.1531 A/(K m)
alpha_xy electrons: 22.5822 A/(K m)
alpha_xy holes: 56.3061 A/(K m)
temperature gradient for drift: -100 K/m
pair drift velocity: 0.2789 m/s
transverse field E_y: 2.7885 mV/m
-- sensitivity --
balanced hole mobility: 166.7 m^2/(V s)
S with balanced mobility: -0.0038 uV/K
N/B with balanced mobility: 2.440 mV/(K T)
scattering exponent r: -0.5 (no unit)
weak-field nu_e alone at this r: -0.814 mV/(K T)
weak-field nu_h alone at this r: -0.977 mV/(K T)
total weak-field nu at this r, formula: 1.000 mV/(K T)
total weak-field nu at this r, Boltzmann: 1.001 mV/(K T)
electron excess in doped case: 10 %
doped N/B at 0.05 T over weak-field value: 0.692 (no unit)
done: every assertion held
```
